\section*{Hall factor of a two-dimensional channel with relaxation time proportional to energy}

\section{Problem}

Electrons of charge $-e$ and sheet density $n$ occupy one isotropic parabolic subband of a two-dimensional channel. Their energy, measured from the subband edge, is $E=\hbar^2k^2/2m$. The electron gas is nondegenerate, and scattering is elastic with momentum relaxation time
\begin{equation}
\tau(E)=aE ,\qquad a>0. \label{law}
\end{equation}
A magnetic field $B$ points along $z$, normal to the channel. The drift mobility is $\mu=\sigma/(ne)$, with $\sigma$ the conductivity at $B=0$. The Hall mobility is $\mu_H=|R_H|\sigma$, with $R_H$ the weak-field Hall coefficient. Their ratio is the Hall factor $r=\mu_H/\mu=|R_H|ne$.

\begin{enumerate}
\item Derive $R_H$ from the Boltzmann equation and express $r$ through energy averages of $\tau$.
\item Evaluate $r$ for the law (\ref{law}), and show that the Hall mobility exceeds the drift mobility by 50 percent. Find the first correction in $B$ and the high-field limit.
\item Show that unscreened charges lying in the plane of the electrons give this law in the Born approximation, and find $a$.
\item Evaluate the mobilities for an InP channel under a high-k oxide at 300 K. Take $m=0.08$ electron masses, relative permittivities 12.5 (InP) and 20 (oxide), $n=5\times10^{10}\ \mathrm{cm^{-2}}$ and $N=10^{12}\ \mathrm{cm^{-2}}$ interface charges. Estimate how far neglected effects move $r$.
\end{enumerate}

\section{Solution}

\subsection{Currents in a magnetic field}

Let $\boldsymbol{\mathcal E}$ be the electric field, to keep it apart from the energy. The force on an electron is $-e(\boldsymbol{\mathcal E}+\mathbf v\times\mathbf B)$. Write the distribution as $f_0(E)+g$, where $g$ is of first order in $\boldsymbol{\mathcal E}$. In the steady state
\begin{equation}
-\frac e\hbar(\boldsymbol{\mathcal E}+\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}(f_0+g)=-\frac g\tau .
\end{equation}
Since $\nabla_{\mathbf k}f_0=\hbar\mathbf v f_0'$, with $f_0'=df_0/dE$, the magnetic force drops out of the $f_0$ term: $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. The product of $\boldsymbol{\mathcal E}$ and $\nabla_{\mathbf k} g$ is of second order and is dropped. With $\theta$ the polar angle of $\mathbf k$ and $\mathbf v=\hbar\mathbf k/m$,
\begin{equation}
(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}g
=B\left(v_y\frac{\partial g}{\partial k_x}-v_x\frac{\partial g}{\partial k_y}\right)
=-\frac{\hbar B}{m}\frac{\partial g}{\partial\theta}.
\end{equation}
Defining $\omega=eB/m$, we obtain
\begin{equation}
\omega\frac{\partial g}{\partial\theta}+\frac g\tau=e\,\boldsymbol{\mathcal E}\cdot\mathbf v\,f_0' .
\end{equation}

For a field along $x$, try $g=A\cos\theta+C\sin\theta$. The sine terms give $-\omega A+C/\tau=0$, so $C=\omega\tau A$. The cosine terms give $\omega C+A/\tau=e v\mathcal E_xf_0'$. Hence
\begin{equation}
A=\frac{e\tau v\mathcal E_xf_0'}{1+\omega^2\tau^2},\qquad C=\omega\tau A .
\end{equation}

The current includes a factor 2 for spin. With $d^2k=(m/\hbar^2)\,dE\,d\theta$ and $\int_0^{2\pi}\cos^2\theta\,d\theta=\pi$,
\begin{align}
J_x&=-2e\int\frac{d^2k}{(2\pi)^2}\,v\cos\theta\,g
=-\frac{em}{2\pi\hbar^2}\int_0^\infty vA\,dE\nonumber\\
&=\frac{e^2\mathcal E_x}{\pi\hbar^2}\int_0^\infty
E(-f_0')\frac{\tau}{1+\omega^2\tau^2}\,dE ,
\end{align}
where $v^2=2E/m$ was used. The density is, after integration by parts,
\begin{equation}
n=\frac m{\pi\hbar^2}\int_0^\infty f_0\,dE
=\frac m{\pi\hbar^2}\int_0^\infty E(-f_0')\,dE ,
\end{equation}
because $Ef_0$ vanishes at both limits. Dividing by this expression removes the prefactors. The $y$ current contains $C$ in place of $A$, so
\begin{equation}
\sigma_{xx}=\frac{ne^2}{m}\left\langle\frac{\tau}{1+\omega^2\tau^2}\right\rangle,\qquad
\sigma_{yx}=\frac{ne^2}{m}\left\langle\frac{\omega\tau^2}{1+\omega^2\tau^2}\right\rangle, \label{sig}
\end{equation}
with the average
\begin{equation}
\langle X\rangle=\frac{\int_0^\infty X\,E(-f_0')\,dE}{\int_0^\infty E(-f_0')\,dE}. \label{avg}
\end{equation}
For a nondegenerate gas $-f_0'=f_0/kT\propto e^{-E/kT}$; in the product $kT$ the letter $k$ is Boltzmann's constant. The factor $E$ in the weight comes from $v^2$, since the density of states is constant.

\subsection{The Hall coefficient}

By isotropy $\sigma_{yy}=\sigma_{xx}$ and $\sigma_{xy}=-\sigma_{yx}$. No current flows along $y$, so $\mathcal E_y=-(\sigma_{yx}/\sigma_{xx})\mathcal E_x$. Then
\begin{equation}
J_x=\sigma_{xx}\mathcal E_x-\sigma_{yx}\mathcal E_y
=\frac{\sigma_{xx}^2+\sigma_{yx}^2}{\sigma_{xx}}\mathcal E_x,
\qquad
R_H=\frac{\mathcal E_y}{J_xB}=-\frac{\sigma_{yx}}{B(\sigma_{xx}^2+\sigma_{yx}^2)} . \label{RH}
\end{equation}
In a weak field $\sigma_{xx}\to ne^2\langle\tau\rangle/m$ and $\sigma_{yx}\to ne^3B\langle\tau^2\rangle/m^2$. The term $\sigma_{yx}^2$ is of second order in $B$, and
\begin{equation}
R_H\to-\frac{r}{ne},\qquad r=\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}. \label{r}
\end{equation}
The negative sign belongs to electrons. The transverse current contains one more factor of $\tau$ than the longitudinal current, because a carrier turns through an angle of order $\omega\tau$ before its momentum relaxes. Long-lived carriers therefore count more in the Hall effect. Since $\langle\tau^2\rangle-\langle\tau\rangle^2$ is a variance, (\ref{r}) gives $r\ge1$, with $r=1$ for constant $\tau$.

\subsection{Relaxation time proportional to energy}

Put $x=E/kT$. The weight is $xe^{-x}$, whose integral is 1, so
\begin{equation}
\langle x^j\rangle=\int_0^\infty x^{j+1}e^{-x}dx=(j+1)! .
\end{equation}
Thus $\langle\tau\rangle=2akT$ and $\langle\tau^2\rangle=6(akT)^2$. It follows that
\begin{equation}
r=\frac{6(akT)^2}{(2akT)^2}=\frac32,\qquad
\mu=\frac{2eakT}{m},\qquad
\mu_H=\frac{3eakT}{m}. \label{result}
\end{equation}
The Hall mobility exceeds the drift mobility by 50 percent. The slope $a$, the mass and the temperature cancel from the ratio.

For comparison, a power law $\tau\propto E^p$ with $p>-1$ gives
\begin{equation}
r_p=\frac{\Gamma(2+2p)}{\Gamma(2+p)^2}, \label{power}
\end{equation}
which is 1 for $p=0$, $32/(9\pi)\simeq1.13$ for $p=1/2$, and $3/2$ for $p=1$.

To find the first field correction, let $s=\omega akT$. Expanding (\ref{sig}) with $\langle x^3\rangle=24$ and $\langle x^4\rangle=120$,
\begin{equation}
\sigma_{xx}\propto 2-24s^2,\qquad
\sigma_{yx}\propto s(6-120s^2).
\end{equation}
Both have the common factor $ne^2akT/m$. Insertion in (\ref{RH}) gives
\begin{equation}
|R_H|ne\simeq\frac{6-120s^2}{(2-24s^2)^2+36s^2}
\simeq\frac32\,\frac{1-20s^2}{1-15s^2}
\simeq\frac32(1-5s^2).
\end{equation}
The field is weak when $5s^2\ll1$, where $s=\mu B/2$.

In the opposite limit $\sigma_{yx}\to ne/B$, while $\sigma_{xx}\to(ne^2/m)\langle1/\tau\rangle/\omega^2$ falls as $1/B^2$. The average $\langle1/\tau\rangle=1/(akT)$ is finite. Equation (\ref{RH}) then gives $|R_H|ne\to1$: in this classical limit the Hall coefficient no longer depends on scattering. Landau quantization is not included.

\subsection{A scattering mechanism that gives the law}

Place a charge of magnitude $e$ on the plane between two half-spaces of permittivity $\varepsilon_s$ and $\varepsilon_{ox}$. For an in-plane Fourier component of wavenumber $q$, Laplace's equation gives a potential $\phi_qe^{-q|z|}$. The normal displacements leaving the plane must add up to the charge:
\begin{equation}
(\varepsilon_s+\varepsilon_{ox})q\phi_q=e .
\end{equation}
With $\bar\varepsilon=(\varepsilon_s+\varepsilon_{ox})/2$, an electron in the plane has potential energy of magnitude $V_q=e^2/(2\bar\varepsilon q)$.

For uncorrelated charges of sheet density $N$, the rates add. The density of final states per spin and area is $m/(2\pi\hbar^2)$, of which a fraction $d\varphi/2\pi$ lies in the scattering angle $d\varphi$. The golden rule gives the rate per angle
\begin{equation}
W(\varphi)=\frac{2\pi}\hbar NV_q^2\frac{m}{2\pi\hbar^2}\frac1{2\pi}
=\frac{Nm}{2\pi\hbar^3}V_q^2,\qquad q=2k\sin\frac\varphi2 .
\end{equation}
Here $k$ is the electron wavenumber. Elastic collisions change a distribution $\cos\theta$ at the rate
\begin{equation}
\int_0^{2\pi}W(\varphi)[\cos(\theta+\varphi)-\cos\theta]\,d\varphi
=-\cos\theta\int_0^{2\pi}W(\varphi)(1-\cos\varphi)\,d\varphi ,
\end{equation}
since $W$ is even in $\varphi$. The same holds for $\sin\theta$, so the last integral is $1/\tau$. Using $1-\cos\varphi=2\sin^2(\varphi/2)$,
\begin{equation}
V_q^2(1-\cos\varphi)=\frac{e^4}{4\bar\varepsilon^2}\,
\frac{2\sin^2(\varphi/2)}{4k^2\sin^2(\varphi/2)}
=\frac{e^4}{8\bar\varepsilon^2k^2}.
\end{equation}
The angle drops out. With $k^2=2mE/\hbar^2$,
\begin{equation}
\frac1\tau=\frac{Nme^4}{8\bar\varepsilon^2\hbar^3k^2}
=\frac{Ne^4}{16\bar\varepsilon^2\hbar E},\qquad
a=\frac{16\bar\varepsilon^2\hbar}{Ne^4}. \label{a}
\end{equation}
Fast electrons need larger momentum transfers to be turned, and the Coulomb potential is weaker there.

\subsection{Numbers for the InP channel}

The mean relative permittivity is $(12.5+20)/2=16.25$, and (\ref{a}) gives $a=0.849$ ps/eV. At 300 K, $kT=25.85$ meV, so $akT=22.0$ fs and $\langle\tau\rangle=43.9$ fs. Then
\begin{equation}
\mu=\frac{(1.602\times10^{-19}\,\mathrm C)(4.39\times10^{-14}\,\mathrm s)}
{0.08\,(9.109\times10^{-31}\,\mathrm{kg})}
\simeq0.0965\ \mathrm{m^2/Vs}=965\ \mathrm{cm^2/Vs},
\end{equation}
and $\mu_H=1.5\mu\simeq1448\ \mathrm{cm^2/Vs}$. The Hall coefficient is $-1.87\times10^4\ \mathrm{m^2/C}$. Setting $r=1$ when reading it would give a density of $3.33\times10^{10}\ \mathrm{cm^{-2}}$, two thirds of the true one.

At $B=0.1$ T, $\mu B=0.00965$ and $|R_H|ne=1.4998$, so the field is weak. At 10 T, numerical integration of (\ref{sig}) gives 1.24. The Landau spacing $\hbar\omega$ is then $0.56\,kT$, so this classical value is only indicative.

\subsection{What the ideal model leaves out}

In the following estimates $T$, $n$ and $N$ stay fixed, and the averages are integrated numerically. Each effect is first added alone.

\emph{Degeneracy.} The Fermi function replaces the exponential in (\ref{avg}). The density is 0.058 of $mkT/(\pi\hbar^2)=8.64\times10^{11}\ \mathrm{cm^{-2}}$, and $r$ falls slightly to 1.489. In a strongly degenerate gas $-f_0'$ selects one energy, and $r\to1$.

\emph{Screening.} In the long-wavelength limit a total potential energy $U_q$ changes the electron density by $-nU_q/kT$, an expression used here for all $q$. This adds $-(q_s/q)U_q$ to the potential energy, with $q_s=e^2n/(2\bar\varepsilon kT)$, so $V_q$ becomes $e^2/[2\bar\varepsilon(q+q_s)]$. Here $q_s=0.011\ \mathrm{nm^{-1}}$, against $k=0.233\ \mathrm{nm^{-1}}$ at $E=kT$. The result is $r=1.465$; letting the response weaken at large $q$, as it does for a thermal gas, gives 1.464.

\emph{Layer thickness.} Let the electrons fill the lowest state of a hard-walled layer of thickness $L=5$ nm, with the permittivity of InP continuing behind it. The potential is multiplied by
\begin{equation}
F(q)=\frac2L\int_0^L\sin^2\!\left(\frac{\pi z}{L}\right)e^{-qz}\,dz .
\end{equation}
This weakens large momentum transfers most, so $\tau$ rises faster than $E$. The mobility becomes $5100\ \mathrm{cm^2/Vs}$ and $r=2.20$. The gap to the next subband, $3\pi^2\hbar^2/(2mL^2)=0.56$ eV, far exceeds $kT$; finite barriers would lower it, and the nonparabolicity used below alone brings it to about 0.39 eV. Half of $\langle\tau^2\rangle$ here comes from energies above 0.12 eV, and with that nonparabolicity applied to the in-plane motion $r$ is about 2.0 instead of 2.20.

\emph{Phonons.} A constant lifetime, set by an assumed phonon-limited mobility of $3000\ \mathrm{cm^2/Vs}$, is combined with (\ref{law}) by adding rates. It caps $\tau$ at high energy and gives $r=1.27$.

\emph{Nonparabolic band.} Let $\gamma=E(1+\alpha E)=\hbar^2k^2/2m$, with a rough $\alpha=0.6\ \mathrm{eV^{-1}}$, and let $d=1+2\alpha E$. The velocity is $\hbar k/(md)$, the density of states grows by $d$, and the cyclotron frequency falls by $d$. The golden rule gives $\tau=a\gamma/d$. In (\ref{r}) the weight $E$ is then replaced by $\gamma$, and $\tau$ by $\tau/d$. The result is $r=1.39$.

\emph{Beyond the Born approximation.} Let $\eta=e^2/(4\pi\bar\varepsilon\hbar v)$. In two dimensions the radial equation for $\sqrt\rho$ times the wave function, $\rho$ being the in-plane distance, has centrifugal term $(M^2-\tfrac14)/\rho^2=l(l+1)/\rho^2$ with $l=|M|-\tfrac12$. The Coulomb phase shifts $\arg\Gamma(l+1+i\eta)$ known from three dimensions therefore carry over as $\delta_M=\arg\Gamma(|M|+\tfrac12+i\eta)$. Weighting the partial-wave cross section with $1-\cos\varphi$ couples neighbouring $M$:
\begin{equation}
\sigma_{tr}=\frac2k\sum_{M=-\infty}^{\infty}\sin^2(\delta_{M+1}-\delta_M)
=\frac2k\sum_{M=-\infty}^{\infty}\frac{\eta^2}{(M+\frac12)^2+\eta^2}
=\frac{2\pi\eta}{k}\tanh\pi\eta .
\end{equation}
The second form uses $\Gamma(z+1)=z\Gamma(z)$, and the last uses the partial-fraction series $\pi\tanh\pi\eta=\sum_{M=-\infty}^{\infty}\eta/[(M+\frac12)^2+\eta^2]$. For small $\eta$ the rate $Nv\sigma_{tr}$ reduces to (\ref{a}); in general it is smaller by $\tanh(\pi\eta)/(\pi\eta)$. Slow electrons have large $\eta$, and for them $\tau\propto E^{1/2}$. For the InP numbers $\pi\eta=1.25$ at $E=kT$, where the rate is only 0.68 of the Born value, so the Born approximation is not accurate for charges in the plane of this channel; the mobility becomes $1200\ \mathrm{cm^2/Vs}$. The computed $r=1.34$ lies between the values of (\ref{power}) for $p=1/2$ and $p=1$.

Degeneracy, screening, thickness and phonons taken together give, still in the Born approximation, a mobility of $1670\ \mathrm{cm^2/Vs}$ and $r=1.16$. Treating the screening with its $q$ dependence and the layer form factor shifts these to about 1660 and 1.17. The increase due to thickness does not survive: the finite layer weakens Coulomb scattering so much that the constant phonon lifetime becomes the stronger limit above about $1.35\,kT$, where some 80 percent of the current flows, and a constant lifetime by itself has $r=1$.

The semiclassical picture is also limited. The product of wavenumber and mean free path is $kv\tau=2E\tau/\hbar$, which is 6.9 at $E=2kT$. It varies as $E^2$, so it is about 1.7 at $E=kT$ and falls below 1 for $E<0.76\,kT$. About half of the electrons lie in that range and are not described reliably, although in the ideal model they carry only about 4 percent of the conductivity.

A further limit comes from the charges themselves, which outnumber the electrons twenty to one and are weakly screened. For random positions the mean square of their potential energy is $N\int U_q^2\,d^2q/(2\pi)^2$. With the screened potential above and the integral cut off at $q=2\pi/\lambda$, where $\lambda=15$ nm is the thermal wavelength, its root is about $1.4\,kT$ in the plane and $1.1\,kT$ for the 5 nm layer. A cutoff at $1/\lambda$ gives 0.9 and $0.8\,kT$, so only the order of magnitude is meaningful. Fluctuations this large make the electron density uneven and strain both linear screening and the picture of independent collisions. If the charges attract electrons, a single one in the plane also binds an electron, by about $0.6\,kT$ unscreened and $0.5\,kT$ screened; in the 5 nm layer the binding is 0.2 to $0.3\,kT$. With twenty charges per electron, bound states may then hold a sizeable share of the electrons, which the free-electron model leaves out. The mobilities and shifts of $r$ found here therefore illustrate the model and are not predictions for a real channel.

\subsection{Comparison with a real channel}

The mass and permittivities are rough values for InP and a high-k oxide such as $\mathrm{HfO_2}$, and an interface charge near $10^{12}\ \mathrm{cm^{-2}}$ is a plausible order of magnitude. The electron density is far below that of a transistor in its on state, roughly $10^{12}$ to $10^{13}\ \mathrm{cm^{-2}}$; it was chosen to keep the gas nondegenerate. Of the assumptions tested one at a time, the one that changes $r$ most is that the electrons lie in the plane of the charges. A 5 nm layer alone moves $r$ from 1.50 to 2.20, and the four combined effects bring it to 1.16. Interface roughness, remote scattering by the soft optical phonons of the oxide, correlated charges and the energy dependence of phonon scattering are still missing. Polar optical phonons in InP have a quantum of about 43 meV, above $kT$, so their scattering is inelastic and grows sharply once an electron can emit one. A relaxation time with such a step, scaled to the same phonon-limited mobility, moves the combined value from 1.16 to about 1.24 and lowers the combined mobility to about $1040\ \mathrm{cm^2/Vs}$. Here the rate is taken proportional to the phonon occupation $N_q$ below the threshold and to $2N_q+1$ above it. The factor $3/2$ is thus the weak-field result for the law $\tau\propto E$ in a nondegenerate gas with a parabolic band, and should be used to convert a measured Hall mobility only where all these conditions have been established.
